# How small a moment can a cantilever feel, and when does noise in the spins beat their polarisation?

**Lecturer:** A sample sits on a cantilever near a fixed magnetic tip. The static field points along $z$, the cantilever moves along $x$, and near the spins of interest

$$B_z(x)=B_0+Gx,\qquad G=\frac{\partial B_z}{\partial x}>0 .$$

Here $B_0$ is the total static field at $x=0$, and field components across $z$ are left out of the model. A moment $m$ along $z$ has energy $U=-mB_z$, so the force on the cantilever is

$$F=-\frac{\partial U}{\partial x}=mG .$$

**Student:** All the spins in the sample feel that gradient. Why would the force tell me about a chosen few?

**Lecturer:** Because we invert the chosen few in time with the cantilever. A radio-frequency field sweeps through a band of full width $\Delta\omega$ twice per cantilever period, at equal intervals. I assume ideal sweeps: each is short compared with the period, inverts every spin whose Larmor frequency lies in the band, and leaves the others alone. The others then exert a constant force, which has no component at the cantilever frequency $\omega_0$.

**Student:** So there are two questions: what force the cantilever can register, and what moment the inverted spins have.

**Lecturer:** Yes. We take them in that order.

## The thermal force

**Lecturer:** Let the cantilever have effective mass $M$, spring constant $k$, resonance $\omega_0=\sqrt{k/M}$ and quality factor $Q$. Its displacement $q$ obeys

$$M\ddot q+\frac{M\omega_0}{Q}\,\dot q+kq=F(t).$$

The premises are a linear cantilever, damping proportional to velocity, and classical thermal equilibrium at temperature $T$. Under them the fluctuation-dissipation theorem gives a random force with a flat spectrum. I call its one-sided spectral density $S_F$, in force squared per hertz, defined for positive frequencies $f=\omega/2\pi$.

**Student:** A flat spectrum still needs a height. Where does that come from?

**Lecturer:** From equipartition, $\tfrac12k\langle q^2\rangle=\tfrac12k_BT$. With $u=\omega/\omega_0$ and $M\omega_0^2=k$, the squared response to a unit force is

$$|\chi|^2=\frac{1}{k^2\left[(1-u^2)^2+u^2/Q^2\right]} .$$

Summing the displacement power over frequency, with $df=\omega_0\,du/2\pi$, gives

$$\langle q^2\rangle=\int_0^\infty S_F|\chi|^2\,df=\frac{S_F\,\omega_0}{2\pi k^2}\,I,\qquad I=\int_0^\infty\frac{du}{(1-u^2)^2+u^2/Q^2}.$$

**Student:** You could replace the peak by a Lorentzian and integrate that. Would the result then need a large $Q$?

**Lecturer:** That route would use a large $Q$, so let us take another. Replace $u$ by $1/u$. The integral keeps its limits and its denominator, and acquires a factor $u^2$ in the numerator:

$$I=\int_0^\infty\frac{u^2\,du}{(1-u^2)^2+u^2/Q^2}.$$

Add the two forms and divide numerator and denominator by $u^2$:

$$2I=\int_0^\infty\frac{(1+1/u^2)\,du}{(u-1/u)^2+1/Q^2}.$$

The numerator is the differential of $v=u-1/u$, which runs from $-\infty$ to $\infty$. Hence

$$2I=\int_{-\infty}^{\infty}\frac{dv}{v^2+1/Q^2}=\pi Q,\qquad I=\frac{\pi Q}{2}.$$

This holds for every positive $Q$. Equipartition now reads

$$\frac{S_F\,\omega_0Q}{4k^2}=\frac{k_BT}{k}\quad\Longrightarrow\quad S_F=\frac{4kk_BT}{\omega_0Q}.$$

## The minimum detectable moment

**Student:** At resonance the displacement is enlarged by $Q$. Shouldn't that factor appear once more in the sensitivity?

**Lecturer:** The response $\chi$ multiplies signal and thermal force alike at each frequency. Dividing the recorded motion by the known $\chi$ restores both forces, so this factor cancels. The $Q$ that survives is the one in $S_F$. I take the motion detector to add no noise of its own.

In a band of width $b$, in hertz, centred on $\omega_0/2\pi$, the mean square thermal force is $S_Fb$. I call a signal detectable when its rms force in this band at least equals the rms thermal force. If $m_{\rm rms}$ is the rms value of the moment's component at $\omega_0$, the signal force is $Gm_{\rm rms}$, and the threshold is

$$\boxed{\,m_{\min}=\frac{1}{G}\sqrt{\frac{4kk_BT\,b}{\omega_0Q}}\,}$$

**Student:** But the inverted moment jumps between $+m$ and $-m$. Its rms value is $|m|$, so may I put $m_{\rm rms}=|m|$?

**Lecturer:** That rms value includes all harmonics, while $m_{\rm rms}$ refers to the component at $\omega_0$. For a square wave $s(\theta)$, equal to $+1$ for $0<\theta<\pi$ and $-1$ for $\pi<\theta<2\pi$, the amplitude of the fundamental is

$$\frac1\pi\int_0^{2\pi}s(\theta)\sin\theta\,d\theta=\frac4\pi .$$

Dividing by $\sqrt2$ gives the rms factor

$$a=\frac{2\sqrt2}{\pi},$$

which is 0.900. With $b$ smaller than $\omega_0/2\pi$, the next harmonic, at $3\omega_0$, lies outside the band. A moment $m$ that is inverted in this way is therefore detectable when

$$|m|\ge m_*,\qquad m_*=\frac{m_{\min}}{a}.$$

I also require that $m$, apart from the imposed inversions, stays constant during one record. Its signal then sits at $\omega_0$ and passes through the band.

## Two moments from the same spins

**Student:** Now the spins. I would use the Boltzmann polarisation and be done.

**Lecturer:** Let us compute the whole distribution first. Take $N$ independent spins 1/2 with gyromagnetic ratio $\gamma>0$ in equilibrium at $T$ in the field $B_0$. Each has a moment $\pm\mu$ along the field, where

$$\mu=\frac{\hbar\gamma}{2},\qquad \xi=\frac{\mu B_0}{k_BT}.$$

The energies are $\mp\mu B_0$, so the probabilities are

$$p_\pm=\frac{e^{\pm\xi}}{2\cosh\xi}.$$

The mean moment of one spin is $\mu(p_+-p_-)=\mu\tanh\xi$. Its mean square is $\mu^2$, because both values square to $\mu^2$. The variance of one spin is thus

$$\mu^2(1-\tanh^2\xi)=\frac{\mu^2}{\cosh^2\xi}.$$

Means add, and for independent spins variances add too:

$$\langle m\rangle=N\mu\tanh\xi,\qquad \sigma_m=\frac{\sqrt N\,\mu}{\cosh\xi}.$$

For $\xi\ll1$ these become

$$\langle m\rangle\simeq\frac{N\mu^2B_0}{k_BT},\qquad \sigma_m\simeq\sqrt N\,\mu .$$

**Student:** The second one has a random sign. Average it over many records and it disappears. How can that be a signal?

**Lecturer:** Its average disappears, but the average of its square does not. Let each record start from a fresh draw of the spin configuration. The thermal force has zero mean and is independent of the spins, so the cross term vanishes and the mean square force in the band is

$$\langle F^2\rangle=S_Fb+a^2G^2\left(\langle m\rangle^2+\sigma_m^2\right).$$

Averaged over records, the spin fluctuation adds power, although its sign is random. With $S_Fb$ known, the added power reveals the spins.

**Student:** And if I want the two spin terms separately?

**Lecturer:** Keep the phase of the inversions as a reference. The average of the in-phase force over records is proportional to $\langle m\rangle$. The variance of the in-phase force over records contains $\sigma_m^2$ and the thermal contribution.

## The crossover number

**Student:** Then which one is larger? A factor $N$ should beat a factor $\sqrt N$.

**Lecturer:** It does so once $N$ is large enough. The fluctuation exceeds the mean when

$$\frac{\sqrt N\,\mu}{\cosh\xi}>N\mu\tanh\xi .$$

Both sides are positive. Dividing by $\sqrt N\,\mu\tanh\xi$ and squaring gives

$$N<N_c=\frac{1}{\sinh^2\xi}.$$

For small $\xi$ we have $\sinh^2\xi=\xi^2(1+\xi^2/3+\dots)$, and therefore

$$N_c=\frac1{\xi^2}-\frac13+\dots\simeq\boxed{\left(\frac{k_BT}{\mu B_0}\right)^2}$$

**Student:** The correction is a third of a spin?

**Lecturer:** Yes, in the limit $\xi\to0$. There is also a reading per spin: the fluctuation corresponds to a fractional polarisation $1/\sqrt N$, the Boltzmann mean to $\xi$. They are equal at $N=1/\xi^2$.

**Student:** Being larger than the mean does not make the fluctuation detectable.

**Lecturer:** Right, so bring in the threshold $m_*$. Setting $\sigma_m=m_*$ and $\langle m\rangle=m_*$ gives the smallest numbers of spins that are detectable through the fluctuation and through the mean:

$$N_f=\left(\frac{m_*}{\mu}\right)^2\cosh^2\xi,\qquad N_m=\frac{m_*}{\mu\tanh\xi}.$$

Now form two ratios:

$$\frac{N_f}{N_m}=\frac{m_*}{\mu}\sinh\xi\cosh\xi,\qquad \frac{N_m}{N_c}=\frac{m_*}{\mu}\sinh\xi\cosh\xi .$$

They are the same, so

$$N_m=\sqrt{N_fN_c}.$$

If the common ratio is below 1, the order is $N_f<N_m<N_c$. For $N_f\le N<N_m$ the fluctuation is then detectable and the mean is not. If the ratio is above 1, the order is reversed and the mean is the first to become detectable as $N$ grows.

**Student:** Suppose I cool everything. Surely that favours the Boltzmann moment?

**Lecturer:** Hold $k$, $\omega_0$, $Q$, $G$, $B_0$ and $b$ fixed and stay at $\xi\ll1$. Since $m_*\propto\sqrt T$,

$$N_f\propto T,\qquad N_m\propto T^{3/2},\qquad N_c\propto T^2 .$$

Cooling lowers both detection thresholds. It lowers $N_m$ faster, because the mean polarisation grows while the thermal force falls. So the window between $N_f$ and $N_m$ narrows in the ratio $N_m/N_f\propto\sqrt T$, and in that sense your intuition is right.

## The resonant slice

**Student:** You keep treating $N$ as something I can choose. What sets it?

**Lecturer:** The swept band and the gradient. Let the band be centred on $\gamma B_0$. A spin at $x$ is inverted if

$$\left|\gamma(B_0+Gx)-\gamma B_0\right|\le\frac{\Delta\omega}{2}
\quad\Longleftrightarrow\quad |x|\le\frac{\Delta\omega}{2\gamma G}.$$

The inverted spins fill a slice of thickness

$$\boxed{\,d=\frac{\Delta\omega}{\gamma G}\,}$$

I neglect the cantilever's displacement when assigning spins to the slice, and I give all of them the polarisation that belongs to $B_0$.

**Student:** Is the $G$ in the slice the same as the $G$ in the force? One concerns the direction of motion, the other the direction in which the field changes fastest.

**Lecturer:** They coincide here because $B_z$ varies along $x$ alone. If $\nabla B_z$ made an acute angle $\vartheta$ with the direction of motion, the force would contain $G=|\nabla B_z|\cos\vartheta$, whereas the thickness would contain $|\nabla B_z|$. The slice would then be $\Delta\omega\cos\vartheta/(\gamma G)$ thick.

For spin density $n$ and a sample cross-section $A$ normal to $x$, the number of inverted spins is

$$N=nAd=\frac{nA\,\Delta\omega}{\gamma G}.$$

**Student:** Then a stronger gradient gives me fewer spins. Do I gain anything from it?

**Lecturer:** Put $N$ into the two rms signal forces, at fixed $A$, $B_0$ and $\Delta\omega$. The mean moment gives

$$F_m=aG\langle m\rangle=\frac{a\,nA\,\Delta\omega\,\mu\tanh\xi}{\gamma},$$

from which $G$ has dropped out: the larger force per spin is cancelled by the thinner slice. The fluctuation gives

$$F_f=aG\sigma_m=\frac{a\mu}{\cosh\xi}\sqrt{\frac{nA\,\Delta\omega\,G}{\gamma}},$$

which grows as $\sqrt G$. A stronger gradient therefore leaves the mean force unchanged, raises the fluctuation force, and makes the slice thinner.

## Phosphorus nuclei in an InP sample at 4 K

**Student:** Give me a case in which the distinction decides whether I see anything.

**Lecturer:** Take $^{31}$P in a model InP crystal at 4 K, with cantilever and spins at this temperature. The model treats the phosphorus nuclei as independent spins 1/2, with an assumed $\gamma/2\pi$ of 17 MHz/T and an assumed density of 2 × 10²² cm$^{-3}$. It also assumes that the sweep inverts no indium nuclei. The conditions are:

| Quantity | Value | Status |
|---|---|---|
| field $B_0$ | 3 T | given |
| sweep width $\Delta\omega/2\pi$ | 200 kHz | given |
| detection bandwidth $b$ | 1 Hz | given |
| side of the square cross-section | 80 nm | given |
| spring constant $k$ | 10⁻⁴ N/m | assumed |
| resonance $\omega_0/2\pi$ | 5 kHz | assumed |
| quality factor $Q$ | 50000 | assumed |
| gradient $G$ | 2 × 10⁶ T/m | assumed |

**Student:** I start with the cantilever. The rms thermal force is $\sqrt{S_Fb}$, which comes to 3.75 × 10⁻¹⁸ N. Dividing by $G$ gives $m_{\min}$, or 1.88 × 10⁻²⁴ J/T.

**Lecturer:** Express that in nuclear moments. With $\mu=\hbar\gamma/2$ equal to 5.63 × 10⁻²⁷ J/T, $m_{\min}$ is 333 $\mu$. The square-wave factor raises the threshold for the inverted moment to $m_*$, which is 370 $\mu$.

**Student:** Next the slice. Its thickness is 5.88 nm, so it contains 7.53 × 10⁵ phosphorus nuclei. That sounds like plenty for a Boltzmann moment.

**Lecturer:** Compare it with the crossover. The ratio $\xi$ is 3.06 × 10⁻⁴, which puts $N_c$ at 1.07 × 10⁷. Your slice holds fewer spins than that, so the fluctuation wins:

| Moment of the slice | In units of $\mu$ | rms signal force in N |
|---|---|---|
| Boltzmann mean $\langle m\rangle$ | 230 | 2.34 × 10⁻¹⁸ |
| fluctuation $\sigma_m$ | 868 | 8.80 × 10⁻¹⁸ |
| threshold $m_*$ | 370 | 3.75 × 10⁻¹⁸ |

**Student:** So the mean lies below the threshold and the fluctuation above it.

**Lecturer:** The two detection numbers say the same. The fluctuation needs $N_f$, or 1.37 × 10⁵ spins, and the mean needs $N_m$, or 1.21 × 10⁶ spins. The slice lies between them.

**Student:** One objection remains. You used a single $B_0$, but the field changes across the slice.

**Lecturer:** It changes by $\Delta\omega/\gamma$, which is 11.8 mT here. That is less than a hundredth of $B_0$.

**Student:** And how wide could I make the sample before the Boltzmann moment takes over?

**Lecturer:** Set $nAd=N_c$ at the same thickness. The side of the square is then

$$\sqrt{\frac{N_c}{nd}},$$

which comes to 301 nm, provided that the gradient stays uniform over that area. Below this width the fluctuation is the larger moment of the model slice; above it, the Boltzmann mean is.